Regularized Inverse Laplace Transformation of Trap-Emission Transients and Its Rate Resolution

**Two close lines**

Take two exponentials of equal amplitude ½ whose rates are s e^(d/2) and s e^(−d/2), so that d is their spacing in the logarithm of the rate. Write x = ln s and τ = st. Expanding about the mean log-rate cancels the odd terms:

½ exp(−τe^(d/2)) + ½ exp(−τe^(−d/2)) = e^(−τ) + (d²/8) ∂²e^(−τ)/∂x² + O(d⁴).

Since ∂/∂x = τ d/dτ, the second derivative is (τ² − τ)e^(−τ). A single exponential with adjustable amplitude and rate can absorb multiples of e^(−τ) and τe^(−τ). What it cannot absorb is found with the functions L_n(2τ)e^(−τ), L_n being the Laguerre polynomials. These are orthogonal on 0 < τ < ∞ and all have the same norm as e^(−τ). The leading term of L₂(2τ) is 2τ², so the remainder is

(d²/16) L₂(2τ) e^(−τ).

The misfit, relative to the norm of the signal, is d²/16. For d = 0.464 it is 1.3 %, which is easily measured.

It does not prove that there are two lines. Any narrow band of rates with the same variance, d²/4, gives the same term. A Gaussian band first differs at fourth order. Its fourth moment is 3d⁴/16 against d⁴/16 for the two lines, so the transients differ by (d⁴/8)/24 = d⁴/192 times ∂⁴e^(−τ)/∂x⁴. The leading term of that derivative is τ⁴e^(−τ), and that of L₄(2τ) is (2/3)τ⁴. After the amplitude and the first three moments of the band are refitted, d⁴/128 remains, or 0.04 % for d = 0.464. Finer detail in the spectrum leaves a rapidly weaker trace in the transient.

**From capacitance to a sum of exponentials**

Atomic units are used in the algebra (ħ = e = m_e = 4πε₀ = 1), with T the thermal energy. Let an electron trap lie at depth E below the conduction band, with a capture cross-section S independent of energy. In equilibrium, emission balances capture. For occupation f and chemical potential μ measured from the band edge, f/(1−f) = exp((μ+E)/T), with any level degeneracy absorbed in S. For a dilute electron gas in an isotropic parabolic band,

s f = (1−f) S e^(μ/T) ∫ v(K) D(K) e^(−K/T) dK.

Here K is kinetic energy, v = √(2K/m) and D = √2 m^(3/2) √K/π². Their product is 2mK/π², and ∫K e^(−K/T)dK = T². Therefore

s = (2m/π²) S T² e^(−E/T).

Two traps with equal S differ in log-rate by d = ΔE/T.

Consider next a depletion layer of width w, uniform donor density N, fixed band bending V and relative permittivity κ. The traps are acceptor-like: negative when filled, neutral when empty. Let N_i be the density of trap i and n_i = N_i exp(−s_i t) the density still filled after a complete filling pulse, without recapture. Within a distance ℓ_i of the depletion edge the trap lies below the Fermi level and stays filled. The thermal smearing of this boundary is neglected here. The band bending there gives 2πNℓ_i²/κ = E_i − E_F, where E_F is the depth of the Fermi level below the band. To fill the traps right up to the contact, the pulse must reduce the band bending to E_i − E_F or less. If 0.8 eV remains in the example below, the traps in the 68 nm next to the contact stay empty, which costs about 3 % of the amplitude. Integrating Poisson's equation twice gives V = (4π/κ)∫xρ dx, or

N w² − Σ n_i(w−ℓ_i)² − Σ N_i[w² − (w−ℓ_i)²] = κV/(2π).

Subtract the same equation at t → ∞, where n_i = 0. The change of the last sum is of second order in N_i/N, so to first order N(w² − w∞²) = Σ n_i(w−ℓ_i)². Since C is proportional to 1/w,

y(t) = 1 − C²/C∞² = 1 − w∞²/w² ≈ Σ a_i exp(−s_i t), a_i = (N_i/N)(1−ℓ_i/w)².

Second-order terms contain products n_i n_j, which decay at the sum rates s_i + s_j, and products N_i n_j, which keep the original rates. They too are exponentials, so a spectrum allowed to take either sign can hold them.

**How strongly the transform damps detail**

For a general spectrum,

y(t) = ∫ g(s) e^(−st) ds.

Noise that is independent and equal at uniformly spaced times calls for the norm ∫y²dt. Set g(s) = s^(−1/2) u(x), with x = ln s, and y(t) = t^(−1/2) v(p), with p = ln t. Then ∫g²ds = ∫u²dx and ∫y²dt = ∫v²dp. With ds = s dx the transform becomes

v(p) = ∫ k(x+p) u(x) dx, k(z) = e^(z/2) exp(−e^z).

Insert u = e^(iωx) and put z = x+p:

v(p) = e^(−iωp) ∫ k(z) e^(iωz) dz = e^(−iωp) Γ(½+iω),

where the substitution e^z = τ produced the gamma function. The reflection formula gives

|Γ(½+iω)|² = π/sin(π(½+iω)) = π/cosh πω.

A ripple of log-frequency ω is thus reduced by about √(2π) e^(−πω/2) once πω is well above 1. Each unit of ω costs a factor of 4.8. A line a δ(s−s₁) appears in u with weight a/√s₁.

**Singular values in a finite window**

Let the rates lie between s_min and s_max, with L = ln(s_max/s_min). For an unlimited record, the transform multiplied by its adjoint has the kernel

G(s,s') = ∫ e^(−(s+s')t) dt = 1/(s+s').

Its eigenvalues μ₀ ≥ μ₁ ≥ … are the squared singular values. To bound them, choose k positive numbers p_j and set r(s) = Π(s−p_j)/(s+p_j). Because r(−s') = 1/r(s'), the function 1 − r(s)r(s') vanishes at s = −s'. Its numerator, of degree k in s, is therefore divisible by s+s', leaving degree k−1. Hence

G_k(s,s') = [1 − r(s)r(s')]/(s+s')

has rank at most k, and G − G_k = r(s)G(s,s')r(s'). Since μ_k is the smallest distance, in operator norm, from G to any operator of rank k,

μ_k ≤ μ₀ max r(s)².

Any p_j in the window give a valid bound. With points p_j = s_max dn((2j−1)K/(2k)), where dn is the Jacobi function of parameter 1−(s_min/s_max)² and K its complete elliptic integral, the window 0.5 to 500 s⁻¹ gives μ₁₂ ≤ 5.4×10⁻⁶. The computed eigenvalue is 2.1×10⁻⁶.

Mode counting gives a rough law. In a wide window the modes resemble cosines with ω_k ≈ kπ/L, and μ_k ≈ 2πe^(−πω_k) then falls by π²/L in its logarithm per mode. Here L = 6.91 and the estimate is 1.43, while the computed mean between k = 4 and 12 is 1.19, or 17 % less than the estimate. The counting ignores the window's ends. Replacing L by L + ln 4 removes the difference: it gives 1.19 here, and it agrees with computed eigenvalues within 1 % for rate ratios s_max/s_min from 10² to 10⁶.

**The regularized inversion**

Use n rate cells of width Δx and m samples at spacing Δt. Define z_k = √Δx u_k and

A_jk = √Δt √(s_kΔx) exp(−s_k t_j), b_j = √Δt y_j,

and subtract from b and from each column of A its mean over time. This removes an unknown constant baseline. The noise per orthonormal mode is ε = σ_y√Δt, where σ_y ≈ 2σ_C/C∞ follows from differentiating y.

Tikhonov inversion minimizes ‖Az−b‖² + α²‖z‖². Setting the gradient to zero gives (AᵀA+α²)z = Aᵀb. With the decomposition A = Σσ_k u_k v_kᵀ (here u_k and v_k are singular vectors) and β_k = u_kᵀb,

z = Σ [σ_k/(σ_k²+α²)] β_k v_k.

Without noise, β_k = σ_k v_kᵀz_true, so each component is multiplied by σ_k²/(σ_k²+α²). With α = 0 the noise in component k would be ε/σ_k.

To choose α, treat the components of z as independent Gaussians of variance E_z². The most probable z minimizes ‖Az−b‖²/ε² + ‖z‖²/E_z², so α = ε/E_z. The coefficients β_k then have variance E_z²σ_k²+ε², and E_z is found by minimizing

Σ [ln(E_z²σ_k²+ε²) + β_k²/(E_z²σ_k²+ε²)].

Matching the total squared residual to its expected value is less suitable for a long record. With 4000 samples that sum fluctuates by √8000 ≈ 89 in units of ε², while only 14 modes in the example have σ_k > α.

The procedure is:

1. Form y from the squared capacitance, using the mean of the record's tail as C∞.
2. Subtract the means and compute the singular value decomposition.
3. Find E_z, set α = ε/E_z and compute u.
4. Read the high maxima of u. Side lobes and noise produce lower ones, so the example counts only maxima above 0.3 of the highest. A weak level can be missed in this way.
5. If independent knowledge fixes the number of levels, refine the rates by a least-squares fit with a free baseline.

**The image of a single line**

For an unlimited window and record, the filter is

φ(ω) = (π/cosh πω)/(π/cosh πω + α²) = c/(cosh πω + c), c = π/α² = cosh πω_c.

The last equality defines the cutoff ω_c. The image of a unit line is h(x) = (1/2π)∫φ(ω)e^(iωx)dω, which requires

I(x) = ∫ e^(iωx)/(cosh πω + cosh πω_c) dω.

Take x > 0 and close the contour along Im ω = 2. The denominator repeats there and the exponential gains e^(−2x), while the vertical sides vanish at infinity. The enclosed poles are ω = ±ω_c + i. Since sinh π(±ω_c+i) = ∓sinh πω_c, the residues sum to

−e^(−x)[e^(iω_c x) − e^(−iω_c x)]/(π sinh πω_c) = −2i e^(−x) sin(ω_c x)/(π sinh πω_c).

Thus (1−e^(−2x)) I = 4e^(−x) sin(ω_c x)/sinh πω_c. Dividing by 1−e^(−2x) = 2e^(−x) sinh x and multiplying by c/2π gives

h(x) = coth(πω_c) sin(ω_c x)/(π sinh x).

This is even in x, so it holds for x < 0 too, and at x = 0 by continuity. The first zero lies at π/ω_c. The side lobes decay as e^(−|x|), more quickly than the 1/|x| of a sharp cutoff, because the filter closes smoothly.

Two lines of equal weight in u, at ±d/2, have curvature 2h''(d/2) at their midpoint. The central maximum turns into a dip when d reaches d_S = 2x*, x* being the first zero of

(2coth²x − 1 − ω_c²) sin(ω_c x) − 2ω_c coth x cos(ω_c x).

For large ω_c, put q = ω_c x and coth x ≈ ω_c/q. The condition becomes (2/q²−1) sin q = (2/q) cos q, whose first positive root is q = 2.08. Hence

d_S ≈ 4.16/ω_c, ω_c ≈ (2/π) ln(√(2π)/α) for small α.

Tenfold lower noise, at fixed E_z, raises ω_c by (2/π)ln 10 ≈ 1.47. The resolution therefore improves only logarithmically. Lines of unequal weight need a larger spacing.

**A GaN Schottky contact**

The example has rough parameters of lightly doped n-type GaN at 300 K: 10¹⁶ donors per cm³, two traps of 10¹⁴ cm⁻³ each, S = 10⁻¹⁵ cm² and 4 eV band bending. Trap depths of 0.600 and 0.570 eV give rates of 4.50 and 14.35 s⁻¹, with d = 0.030/0.02585 = 1.16.

The depletion width without traps is 631 nm and the deeper trap's edge region is 214 nm wide, so a₁ = 0.01(1−214/631)² = 0.0044. The edge region thus removes more than half the amplitude. The two first-order amplitudes sum to 0.00888, while the full depletion equation, which generates the data, gives 0.00903, 1.7 % more.

For 0.1 fF noise on 24.67 pF, σ_y = 8.1×10⁻⁶. With Δt = 1 ms, ε = 2.56×10⁻⁷ s^(1/2). The likelihood gives E_z = 8.8×10⁻⁴ s^(1/2). An estimate agrees: a line of weight a/√s spread over cosine modes has mean square a²/(sL) per mode, and the two lines together give 9.1×10⁻⁴ s^(1/2). Then

α = 2.56×10⁻⁷/8.8×10⁻⁴ = 2.9×10⁻⁴,
ω_c = (2/π) ln(2.507/2.914×10⁻⁴) = 5.77.

The asymptotic formula gives d_S = 0.72 and the full condition 0.70. This is a rate ratio of 2.0, or, for equal cross-sections at 300 K, a depth difference of 0.018 eV. In the actual window, equal lines centred between 4.5 and 16 s⁻¹ separate at spacings of 0.71 to 0.75. At the centre of this window, the computed image of a line differs from h by up to 3.2 % of its peak.

The need for the filter is plain at k = 24, where σ_k = 1.26×10⁻⁷. Unfiltered noise there would be ε/σ_k = 2.0, against an expected component of about 9×10⁻⁴.

The recovered maxima lie at 4.23 and 15.2 s⁻¹, 6 % below and 6 % above the true rates. Part of this is interference. To first order, the slope of one line's image shifts the other's maximum by (weight ratio) × h'(d)/|h''(0)|. With weights in the ratio 1.73, this gives shifts of −3 % and +9 %. The larger one is overestimated, because the slope of the neighbouring image falls along the shift. Solving for the maxima of the sum of two images h gives −2.5 % and +6 %. The further displacement of the lower maximum, about −3 %, is of the size expected from noise. Without noise this maximum lies at 4.38 s⁻¹, 2.6 % below the true rate, and in repeated draws at fixed α it scatters by 3.5 %.

In 200 noise draws, counting maxima above 0.3 of the highest, exactly two appear in 95.5 % of cases. For depths of 0.600 and 0.588 eV, with d = 0.46, two appear in 1 %. For equal weights and an unlimited window this spacing would need noise 129 times lower, hence 129² ≈ 17,000 times more averaging if the noise stays white. In the actual window the noise must be about 450 times lower. The actual weights differ by a factor of 1.24, which raises the demand further. In simulated draws with E_z held fixed, two maxima appear in only a few per cent of cases when the noise is 129 times lower, and in more than half of cases when it is 1000 times lower. With noise reduced by 10⁴, two maxima do appear, at 4.28 and 7.39 s⁻¹, against true rates of 4.50 and 7.15 s⁻¹.

With E_z held fixed and an unlimited window, noise of 1, 0.1, 0.01 and 0.001 fF gives d_S = 0.92, 0.70, 0.57 and 0.47.

Assuming two levels changes the problem. For the wider pair the fit gives 4.501 ± 0.006 and 14.38 ± 0.03 s⁻¹, each about one standard error or less from the true value. Part of the deviation is systematic, because two exponentials omit the second-order terms. Without noise the fit gives 4.500 and 14.39 s⁻¹, against true rates of 4.496 and 14.35 s⁻¹, a shift that averaging cannot remove. The standard errors are also conditional on there being two discrete levels. They do not measure the evidence for that assumption.

**What the model leaves out**

The doping, permittivity and mass are ordinary for GaN drift layers, and electron traps near 0.6 eV are known there. Noise of 0.1 fF per 1 ms sample is demanding and presumes averaging. Real devices break the assumption that a trap has one rate throughout the layer, for two reasons: the filled edge region has no sharp boundary, and the field varies with depth.

Near that boundary, free electrons are recaptured while the traps empty. If f is the local equilibrium occupation, emission and capture together give the relaxation rate s/(1−f), which is faster than s. In the example this raises the two fitted rates by about 2 % and 4.5 %, far more than their standard errors. Those errors therefore describe the noise, not the accuracy of the rates in a real device.

An electron can leave by tunnelling at an energy K below the band edge. For field F the logarithmic gain over thermal emission is K/T − 4√(2m)K^(3/2)/(3F), from the thermal factor and the triangular barrier. It is greatest at √K = F/(2√(2m)T), where it equals F²/(24mT³). At the peak field of 0.127 MV/cm this exponent is 0.15. Taken alone, it would raise the rate at the contact by about 16 %, far above the fit's standard errors. The best K is then only 0.44T, too small for the omitted prefactors to be negligible. The estimate is therefore rough and does not show that the spread of rates stays below d_S.

If the traps were donor-like, the emptied centre would attract the electron. Its barrier −1/(κR) − FR, with R the distance from the centre, is lowered along the field by 2√(F/κ), here 0.09 eV at the contact. If this held in every direction, it would raise the log-rate there by 0.09/0.02585 ≈ 3.5. At an angle θ to this direction the lowering is only 2√(F cos θ/κ), and in the backward half there is none. Averaging the rate over all directions gives a rise of about 2.0. At the inner end of the emitting region the field is about a third of its peak, and the two estimates become 2.0 and 1.0. The log-rates thus spread over 1.0 to 1.5, which is more than d_S. Charge near the contact has little effect on the capacitance, however, so the image of a single trap keeps one maximum and becomes only about 20 to 40 % wider. The main effect is a large shift of the apparent rate.

Temperature must also be accurately known. From the rate law, d ln s/dT_K = (E/T+2)/T_K, with T_K the temperature in kelvin. This is 8.4 % per kelvin for the deeper trap, so a constant offset of 0.1 K already shifts the rates by more than the fit's standard errors. The numerical output lists the remaining values.

Computed results

```
temperature 300 K, kT 0.02585 eV
mass ratio 0.2, relative permittivity 9.0
donors 1.0e+16 cm^-3, each trap 1.0e+14 cm^-3
cross-section 1.0e-15 cm^2, bending 4.0 eV
contact diameter 500 um
depletion width without traps 630.8 nm
edge lengths, wide pair [213.9 206.8] nm
final capacitance 24.667 pF
capacitance step 111.68 fF
noise per sample 0.10 fF
samples 4000, time step 1.0 ms
rate window 0.5 to 500.0 s^-1, log span 6.9078
wide pair depths [0.6  0.57] eV; rates [ 4.496 14.35 ] s^-1
close pair depths [0.6   0.588] eV; rates [4.496 7.153] s^-1
log-rate spacing: wide 1.1605, close 0.4642
first-order amplitudes a_i [0.004367 0.004517]
initial y from full depletion model 0.009034
singular value k=0: 1.401e+00 s^0
singular value k=4: 1.370e-01 s^0
singular value k=8: 1.055e-02 s^0
singular value k=12: 7.200e-04 s^0
singular value k=16: 4.414e-05 s^0
singular value k=20: 2.460e-06 s^0
singular value k=24: 1.258e-07 s^0
Gram eigenvalue k=4: 2.807e-02, bound 7.402e-02
Gram eigenvalue k=8: 2.468e-04, bound 6.343e-04
Gram eigenvalue k=12: 2.132e-06, bound 5.434e-06
ln eigenvalue decrement 1.1857, wide law 1.4288
eps 2.564e-07 s^(1/2), E 8.800e-04 s^(1/2), alpha 2.914e-04
modes with singular value above alpha: 14
unregularized noise / recovered norm, 25 modes: 707.5
cutoff log-frequency 5.7677, resolution d_S 0.7021
smallest resolved rate ratio 2.018
smallest resolved depth spacing 0.01815 eV
instrument vs ideal point spread, max error / peak 0.0320
noise 1.000 fF: d_S 0.9220, ratio 2.514
noise 0.100 fF: d_S 0.7021, ratio 2.018
noise 0.010 fF: d_S 0.5654, ratio 1.760
noise 0.001 fF: d_S 0.4727, ratio 1.604
spectrum peaks, wide pair [ 4.232 15.241] s^-1
two peaks in 200 draws: wide 0.955, close 0.010
close pair needs noise lower by 129.2
close pair needs averaging longer by 1.67e+04
close pair, noise / 10000: peaks [4.282 7.391] s^-1
two-level fit rates [ 4.501 14.383] s^-1
two-level fit standard errors [0.0061 0.0321] s^-1
two-level fit amplitudes [0.00443  0.004602]
fit depth spacing 0.03004 eV
peak field 0.1268 MV/cm
tunnelling rise of ln rate at peak field 0.1478
Poole-Frenkel lowering if donor-like 0.0901 eV
relative rate change per kelvin 0.0840 K^-1
Fermi level below band 0.1400 eV, n/Nc 0.00446
```
